# Why the bulk charge of an inverted MOS capacitor saturates

**Lecturer:** Take an ideal MOS capacitor on p-type silicon in equilibrium. The potential $\psi$ is zero deep in the silicon and $\psi_s>0$ at the oxide interface, where $x=0$; $x$ points into the silicon and $E=-d\psi/dx$. The result has two parts. In inversion the bulk charge is

$$|Q_b|=\sqrt{2q\varepsilon N_A(\psi_s-\phi_t-\Delta)},\qquad \Delta=2\phi_t\ln\frac{E_s+E_b}{2E_b},$$

with $\phi_t=k_BT/q$, $E_s$ the surface field and $E_b=|Q_b|/\varepsilon$. As $\psi_s$ grows, $\psi_s-\Delta$ levels off near $2\phi_F+\phi_t\ln(8\phi_F/\phi_t)$. The charge-sheet formula sets $\Delta=0$, so it overestimates $|Q_b|$ and underestimates the inversion charge $|Q_i|$.

**Student:** Before I object, which charge counts as bulk and which as inversion? The split could hide the answer.

**Lecturer:** Let $p_0$ and $n_0$ be the hole and electron densities deep in the silicon. I write $N_A$ for $p_0$; neutrality makes the density of ionised acceptors $N_A-n_0$. Then

$$Q_b=-q\int_0^\infty(N_A-p)\,dx,\qquad Q_i=-q\int_0^\infty(n-n_0)\,dx .$$

Their sum is the total silicon charge $Q_s$, and Gauss's law gives $|Q_s|=\varepsilon E_s$.

With Boltzmann statistics and $u=\psi/\phi_t$, we have $p=N_Ae^{-u}$ and $n=N_A\delta e^{u}$. Here $\delta=(n_i/N_A)^2=e^{-2u_F}$, $u_F=\phi_F/\phi_t$ and $\phi_F=\phi_t\ln(N_A/n_i)$. Define

$$G(u)=e^{-u}+u-1,\qquad H(u)=e^{u}-u-1 .$$

Multiplying Poisson's equation by $d\psi/dx$ and integrating from the bulk, where the field vanishes, gives

$$E^2=\frac{2qN_A\phi_t}{\varepsilon}\,S(u),\qquad S=G+\delta H .$$

So $\psi_s$ fixes $E_s$, and with it the total charge. I also use the charge unit $Q_0=\sqrt{2q\varepsilon N_A\phi_t}$ and the pure number $v=(Q_b/Q_0)^2$. In these units $|Q_s|=Q_0\sqrt{S(u_s)}$, with $u_s=\psi_s/\phi_t$.

**Student:** Then here is the objection. The depletion formula grows as $\sqrt{\psi_s}$. If I raise $\psi_s$, why should the bulk charge stop?

**Lecturer:** Because the bulk charge does not get all of $\psi_s$. The electrons sit at a finite depth, and their own field takes up a share of the potential. The first derivation computes that share.

## First derivation: split the potential in space

**Lecturer:** Split the field at each depth according to the charge lying beyond it:

$$E_b(x)=\frac q\varepsilon\int_x^\infty(N_A-p)\,dx',\qquad E_i(x)=\frac q\varepsilon\int_x^\infty(n-n_0)\,dx' .$$

Then $E=E_b(x)+E_i(x)$. Without an argument, $E_b$ means the value at $x=0$. Integrating the field over depth splits the surface potential:

$$\psi_s=\psi_b(0)+\Delta,\qquad \psi_b(x)=\int_x^\infty E_b(x')\,dx',\qquad \Delta=\int_0^\infty E_i(x)\,dx .$$

**Student:** So far that is bookkeeping. The holes respond to the full $\psi$, though, not to your $\psi_b$.

**Lecturer:** Here comes the first premise: where the holes matter, the electrons contribute no potential. In $p=N_Ae^{-\psi/\phi_t}$ I may then replace $\psi$ by $\psi_b$:

$$\frac{d^2\psi_b}{dx^2}=\frac{qN_A}{\varepsilon}\left(1-e^{-\psi_b/\phi_t}\right).$$

Multiply by $d\psi_b/dx$ and integrate from the bulk:

$$E_b(x)^2=\frac{2qN_A\phi_t}{\varepsilon}\,G\!\left(\frac{\psi_b(x)}{\phi_t}\right).$$

At the surface $\psi_b=\psi_s-\Delta$. Dropping the exponential in $G$ there gives

$$E_b^2=\frac{2qN_A}{\varepsilon}(\psi_s-\Delta-\phi_t).$$

Multiplying by $\varepsilon^2$ and taking the root gives the stated $|Q_b|$. The $-\phi_t$ comes from the gradual hole edge of the depletion region.

**Student:** And $\Delta$? You need the electron profile for that.

**Lecturer:** The differential equation of $E_i$ is enough. The second premise is that $E_b(x)$ keeps its surface value $E_b$ through the inversion layer. I also drop $n_0$ against $n$ there. Boltzmann statistics and Gauss's law then give

$$\frac{dn}{dx}=-\frac{nE}{\phi_t},\qquad \frac{dE}{dx}=-\frac{qn}{\varepsilon}.$$

Multiply the second equation by $E$ and insert the first:

$$E\frac{dE}{dx}=\frac{q\phi_t}{\varepsilon}\frac{dn}{dx}.$$

At the deep edge of the layer $n\to0$ and $E\to E_b$, so

$$E^2-E_b^2=\frac{2q\phi_t n}{\varepsilon}.$$

Eliminate $n$ and use $E=E_b+E_i$:

$$\frac{dE_i}{dx}=-\frac{E_i(E_i+2E_b)}{2\phi_t}.$$

Now change the variable in $\Delta$ from $x$ to $E_i$, which falls from $E_s-E_b$ to zero:

$$\Delta=\int_0^{E_s-E_b}\frac{2\phi_t\,dE_i}{E_i+2E_b}=2\phi_t\ln\frac{E_s+E_b}{2E_b}.$$

**Student:** The unknown $E_b$ appears on both sides. I don't see saturation in that.

**Lecturer:** In reduced form the two equations read

$$v=u_s-1-2\ln\frac{\sqrt{S(u_s)}+\sqrt v}{2\sqrt v},$$

and we take the root with $v>1$. Since $E_s\ge E_b$, the logarithm is not negative, so $v\le u_s-1$. Meanwhile $S(u_s)$ approaches $e^{u_s-2u_F}$ in ratio as $u_s\to\infty$. Hence $\sqrt v/\sqrt{S}$ tends to zero, and

$$\frac{\Delta}{\phi_t}\;\to\;\ln\frac{S}{4v}\;\to\;u_s-2u_F-\ln(4v).$$

The growing $u_s$ cancels in $u_s-\Delta/\phi_t=v+1$. What remains is

$$v+1=2u_F+\ln(4v).$$

This equation no longer contains $\psi_s$: each further increase of the surface potential is matched by an equal increase of $\Delta$.

**Student:** But your headline has $8\phi_F/\phi_t$ in the logarithm, not $4v$.

**Lecturer:** Solve the last equation by iteration and start with $v=2u_F$ on the right. One step gives $v+1\approx2u_F+\ln(8u_F)$, that is,

$$\psi_s-\Delta\approx2\phi_F+\phi_t\ln\frac{8\phi_F}{\phi_t}.$$

The slope of the right-hand side is $1/v$, so for $v>1$ the iteration contracts.

## Second derivation: average over the potential

**Student:** I could still blame the result on your two layers. Can you get it without dividing the field?

**Lecturer:** Yes. Start from the definition of $Q_b$ and change the variable from depth to potential, $dx=-d\psi/E$:

$$|Q_b|=qN_A\phi_t\int_0^{u_s}\frac{1-e^{-u}}{E}\,du=\frac{Q_0}{2}J,\qquad J=\int_0^{u_s}\frac{G'(u)}{\sqrt{G+\delta H}}\,du .$$

Under the shared Boltzmann model nothing has been dropped here. Two conclusions follow before we evaluate the integral.

First, $H>0$ for $u>0$. Removing $\delta H$ makes the integrand larger and leaves the derivative of $2\sqrt G$, so

$$|Q_b|<Q_0\sqrt{G(u_s)} .$$

The right-hand side is the charge-sheet value; with $e^{-u_s}$ dropped it becomes $\sqrt{2q\varepsilon N_A(\psi_s-\phi_t)}$.

**Student:** That proves the overestimate of $|Q_b|$. Why must $|Q_i|$ come out too small?

**Lecturer:** The split keeps the total $|Q_s|=\varepsilon E_s$ and finds $|Q_i|$ by subtraction. What is added to $|Q_b|$ is missing from $|Q_i|$, coulomb for coulomb.

The second conclusion is saturation. The ratio $H/e^u=1-(u+1)e^{-u}$ rises with $u$ and exceeds $1/2$ at $u=2$. With $G'<1$, the part of $J$ beyond any $u_s\ge2$ is therefore smaller than

$$\int_{u_s}^\infty\sqrt{\frac{2}{\delta}}\,e^{-u/2}\,du=2\sqrt{\frac2\delta}\,e^{-u_s/2}.$$

So $J$ rises to a finite limit, while the charge-sheet value grows without bound.

**Student:** A finite limit could be anything. Show me that it is the same one.

**Lecturer:** Write the integrand as $k\,d(2\sqrt G)/du$ with $k=1/\sqrt{1+\delta H/G}$, and integrate by parts. Since $G(0)=0$,

$$J=2\sqrt{G(u_s)}\,k(u_s)+\int_0^{u_s}2\sqrt{G}\left(-\frac{dk}{du}\right)du .$$

The derivative of $H/G$ has the sign of $(u-2)e^u+u+2$. This expression is zero at $u=0$, and its slope $(u-1)e^u+1$ is positive for $u>0$. So $k$ decreases, and $-dk/du$ is a positive weight. Together with the endpoint weight $k(u_s)$ it adds up to $k(0)$, which is $1/\sqrt{1+\delta}$. I drop $\delta$ against 1. Then $J/2$ is an average of $\sqrt G$:

$$\sqrt v=\langle\sqrt G\rangle .$$

**Student:** An average of a square root is not the square root of an average.

**Lecturer:** Right, so that replacement is a premise: the weight is narrow enough that $\langle\sqrt G\rangle^2$ may be replaced by $\langle G\rangle$. The square root is concave, so this raises $v$. Undoing the integration by parts gives

$$v\approx\langle G\rangle=\int_0^{u_s}(1-e^{-u})\,k\,du\approx\int_0^{u_s}k\,du-1 .$$

The last step sets $k=1$ where $e^{-u}$ contributes.

The second premise of this route is that, inside $k$, the slowly changing $G$ may be replaced by $v$, and $H$ by $e^u$. The integral is then elementary:

$$\int_0^{u_s}\frac{du}{\sqrt{1+\delta e^u/v}}=u_s-2\ln\frac{1+r}{2},\qquad r=\sqrt{1+\frac{\delta e^{u_s}}{v}},$$

with $\delta/v$ dropped at the lower limit. The same replacement turns $S(u_s)$ into $v+\delta e^{u_s}$, so $r=E_s/E_b$. Therefore

$$v=u_s-1-2\ln\frac{E_s+E_b}{2E_b},$$

which is the formula for $|Q_b|$ again. For $u_s\to\infty$, $2\ln(r/2)$ becomes $u_s-2u_F-\ln(4v)$, and we return to $v+1=2u_F+\ln(4v)$.

## Numbers for one wafer

**Student:** Put numbers in. I want the full integral beside the logarithm.

**Lecturer:** Take $N_A=$ 10¹⁴ cm⁻³ at 300 K, with the relative permittivity 11.7 of silicon (compiled value, Ioffe Institute). The intrinsic density $n_i=$ 10¹⁰ cm⁻³ is an assumed parameter, so the results belong to this model. Then $\phi_t=$ 25.9 mV and $2\phi_F=$ 0.476 V.

The limits of the effective bulk potential $(v+1)\phi_t$ are:

| Evaluation | Limit in V |
|---|---|
| Full integral $J$ | 0.5896 |
| Root of $v+1=2u_F+\ln(4v)$ | 0.5918 |
| Closed form with $8\phi_F/\phi_t$ | 0.5874 |

Both approximate values lie within 1 percent of the full integral. The averaging step accounts for a rise of $v$ from 21.81 to 21.89.

Next, the bulk charge at three surface potentials, divided by $q$ and given in cm⁻²:

| $\psi_s$ in V | Full integral | With $\Delta$ | Charge sheet |
|---|---|---|---|
| 0.6 | 2.649 × 10¹⁰ | 2.652 × 10¹⁰ | 2.725 × 10¹⁰ |
| 0.65 | 2.680 × 10¹⁰ | 2.684 × 10¹⁰ | 2.841 × 10¹⁰ |
| 0.7 | 2.692 × 10¹⁰ | 2.697 × 10¹⁰ | 2.953 × 10¹⁰ |

The saturated value is 2.700 × 10¹⁰ cm⁻². At all three potentials the charge-sheet value is already above this ceiling.

**Student:** Then the inversion charge must get worse and worse as I push harder.

**Lecturer:** In absolute terms, yes: the difference $2\sqrt G-J$ has a positive integrand, so it grows with $\psi_s$. As a share of $|Q_i|$, compare the ends of the table. At 0.6 V the charge-sheet split misses 1.79 percent of $|Q_i|$; at 0.7 V it misses 0.631 percent. The total $|Q_i|$ has grown faster than the missing part between these two potentials.

## What each route assumes

**Student:** Let me separate the premises. What do both routes share?

**Lecturer:** One-dimensional electrostatics, equilibrium, uniform doping with fully ionised acceptors, constant permittivity, Boltzmann statistics for both carriers, and silicon deep enough to contain a neutral bulk. The limit $\psi_s\to\infty$ is taken within that model.

**Student:** And the first route adds the two layers?

**Lecturer:** It adds two things. The electron potential is absent where holes contribute to the charge. The field of the bulk charge is constant across the inversion layer when $\Delta$ is computed. It also drops $n_0$ inside that layer and the hole exponential at the surface.

**Student:** The second route had no layers, but it had an average.

**Lecturer:** Its evaluation assumes that the weight is narrow enough to exchange square root and average, and that $G$ may be held at $v$ inside $k$. It also drops $\delta$ against 1 and against $v$, replaces $H$ by $e^u$ inside $k$, and sets $k=1$ where $e^{-u}$ contributes.

**Student:** Suppose I reject all of those additions. What is left?

**Lecturer:** The integral $J$, its finite limit, and the inequality $|Q_b|<Q_0\sqrt{G(u_s)}$. Under the shared premises these already prove that the bulk charge saturates, that the charge sheet overestimates it, and that the inversion charge found by subtraction is too small. The additions supply the logarithm and a closed-form approximation to the ceiling.